# Where ions reflected from a mask facet strike the opposite wall: a program that tests the result

```python
# Result under test: a vertical ion reflected specularly by a facet tilted by
# angle a from the vertical strikes a vertical wall, a horizontal distance W
# away, at depth D = W / tan(2a) below the reflection point.
# Coordinates: x towards the opposite wall, z up, origin at the facet foot.
# Lengths in nm, energies in eV, angles in radians unless a name says degrees.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import norm

a = np.radians(5.0)
W = 60.0
facet_height = 40.0
foot_above_oxide = 200.0
ion_energy = 1000.0
ion_temperature = 0.10      # transverse kT of the ions, eV
scatter = np.radians(3.0)   # assumed rms spread of the exit angle
taper = np.radians(0.5)
cross_voltage = 3.0
image_distance = 0.3
pressure_mtorr = 20.0
gas_temperature = 300.0
cross_section = 1e-18       # rough gas-collision cross-section, m^2
mass_ar, mass_c = 39.948, 12.011


def reflect(direction, tilt):
    normal = np.array([np.cos(tilt), np.sin(tilt)])
    return direction - 2 * np.dot(direction, normal) * normal


def strike_height(point, direction, wall_taper=0.0):
    """Height at which a ray meets the wall through (W, 0)."""
    wall = np.array([-np.tan(wall_taper), -1.0])
    matrix = np.column_stack([direction, -wall])
    step, _ = np.linalg.solve(matrix, np.array([W, 0.0]) - point)
    assert step > 0
    return point[1] + step * direction[1]


down = np.array([0.0, -1.0])
origin = np.zeros(2)
theta = 2 * a
depth = W / np.tan(theta)
path = W / np.sin(theta)

# Newtonian motion against a steep repulsion acting along the facet normal.
# Unit mass and speed; the range is tiny compared with the trench width.
normal = np.array([np.cos(a), np.sin(a)])
wall_range = 0.01


def motion(t, y):
    force = 0.5 / wall_range * np.exp(-np.dot(y[:2], normal) / wall_range)
    return np.concatenate([y[2:], force * normal])


def turning(t, y):
    return np.dot(y[2:], normal)


turning.terminal = True
turning.direction = 1
start = np.concatenate([30 * wall_range * normal, down])
inward = solve_ivp(motion, (0, 20), start, events=turning,
                   max_step=0.05, rtol=1e-10, atol=1e-12)
assert len(inward.t_events[0]) == 1
closest = inward.y_events[0][0]


def arrival(t, y):
    return y[0] - closest[0] - W


arrival.terminal = True
outward = solve_ivp(motion, (0, 1000), closest, events=arrival,
                    rtol=1e-10, atol=1e-12)
assert len(outward.t_events[0]) == 1
final = outward.y_events[0][0]
newton_angle = np.arctan2(final[2], -final[3])
newton_depth = closest[1] - final[1]
assert abs(newton_angle - theta) < 1e-6
# The soft turn shifts the outgoing line sideways by about 1.4 ranges from
# that of a sharp reflection at the closest point.
assert abs(newton_depth - depth) < 0.2
assert abs(-strike_height(origin, reflect(down, a)) - depth) < 1e-9

# Band struck by ions from the whole facet, and its flux relative to J.
heights = np.linspace(0, facet_height, 101)
landings = np.array([strike_height(np.array([-z * np.tan(a), z]),
                                  reflect(down, a)) for z in heights])
band = facet_height / (2 * np.cos(a)**2)
band_top = depth - band
flux_ratio = np.sin(theta)
assert np.allclose(landings, heights / (2 * np.cos(a)**2) - depth)
traced_flux = facet_height * np.tan(a) / np.ptp(landings)
assert abs(traced_flux - flux_ratio) < 1e-10

# Thermal spread of incoming ions and the direct flux it sends to a wall.
spread = np.sqrt(ion_temperature / (2 * ion_energy))
direct_flux = spread / np.sqrt(2 * np.pi)
direct_integral = quad(lambda s: s * norm.pdf(s, scale=spread),
                       0, 12 * spread)[0]
assert abs(direct_integral / direct_flux - 1) < 1e-7
assert flux_ratio > 10 * direct_flux
slope = W / np.sin(theta)**2
thermal_shift = slope * spread
ray_depths = []
for tilt in (-spread, spread):
    incoming = np.array([np.sin(tilt), -np.cos(tilt)])
    ray_depths.append(-strike_height(origin, reflect(incoming, a)))
# The linear estimate omits terms of relative order (spread/theta)^2.
assert abs((ray_depths[1] - ray_depths[0]) / (2 * thermal_shift) - 1) < 0.005

facet_depths = [W / np.tan(2 * np.radians(deg)) for deg in (4, 6)]
for deg, value in zip((4, 6), facet_depths):
    traced = -strike_height(origin, reflect(down, np.radians(deg)))
    assert abs(traced - value) < 1e-9

# Scatter: density of strikes on the wall, with all reflected ions taken to
# leave from the facet foot.
peak_angle = brentq(lambda q: (theta - q) / scatter**2 + 2 / np.tan(q),
                    theta, 0.5)
peak_depth = W / np.tan(peak_angle)
cut = norm.cdf(a, theta, scatter)   # exits below the facet plane are excluded
peak_density = (norm.pdf(peak_angle, theta, scatter)
                * np.sin(peak_angle)**2 / W / (1 - cut))
scattered_flux = facet_height * np.tan(a) * peak_density
count = 1_000_000
quantiles = cut + (1 - cut) * (np.arange(count) + 0.5) / count
sample_depths = W / np.tan(norm.ppf(quantiles, theta, scatter))
counts, edges = np.histogram(sample_depths, bins=np.arange(0, 704, 4))
top_bin = np.argmax(counts)
assert abs((edges[top_bin] + edges[top_bin + 1]) / 2 - peak_depth) < 4
assert abs(counts[top_bin] / count / 4 / peak_density - 1) < 0.005
assert peak_depth < depth and direct_flux < scattered_flux < flux_ratio

# Opposite wall leaning inward with depth.
taper_depth = W / (np.tan(theta) + np.tan(taper))
assert abs(-strike_height(origin, reflect(down, a), taper) - taper_depth) < 1e-9

# Uniform transverse field; here speed squared equals kinetic energy in eV.
vx = np.sqrt(ion_energy) * np.sin(theta)
vz = np.sqrt(ion_energy) * np.cos(theta)
charged_depths = []
for voltage in (cross_voltage, -cross_voltage):
    formula = 2 * W * vz / (vx + np.sqrt(vx**2 + voltage))

    def reaches_wall(t, y):
        return y[0] - W

    reaches_wall.terminal = True
    flight = solve_ivp(lambda t, y: [y[1], voltage / (2 * W), vz],
                       (0, 100), [0, vx, 0], events=reaches_wall,
                       rtol=1e-10, atol=1e-12)
    assert abs(flight.y_events[0][0][2] - formula) < 1e-5
    charged_depths.append(formula)

# Image attraction on approach, absent on exit after neutralisation.
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
image_energy = coulomb / (4 * image_distance)
image_work = quad(lambda s: coulomb / (4 * s**2), image_distance, np.inf)[0]
assert abs(image_work / image_energy - 1) < 1e-7
normal_energy = ion_energy * np.sin(a)**2
exit_grazing = np.arctan(np.sqrt(normal_energy + image_energy)
                         / (np.sqrt(ion_energy) * np.cos(a)))
image_depth = W / np.tan(a + exit_grazing)
tangent = np.array([np.sin(a), -np.cos(a)])
exit_velocity = (np.sqrt(ion_energy) * np.cos(a) * tangent
                 + np.sqrt(normal_energy + image_energy) * normal)
assert abs(-strike_height(origin, exit_velocity) - image_depth) < 1e-9


# Elastic energy retained after deflection by a free carbon atom at rest.
def retained(angle):
    ratio = mass_c / mass_ar
    return ((np.cos(angle) + np.sqrt(ratio**2 - np.sin(angle)**2))
            / (1 + ratio))**2


for angle in (theta, theta / 10):
    speed = np.sqrt(retained(angle))
    recoil = mass_ar * np.array([1 - speed * np.cos(angle),
                                 -speed * np.sin(angle)])
    energy_sum = mass_ar * speed**2 / 2 + np.dot(recoil, recoil) / (2 * mass_c)
    assert abs(energy_sum / (mass_ar / 2) - 1) < 1e-12
loss_one = ion_energy * (1 - retained(theta))
loss_ten = ion_energy * (1 - retained(theta / 10)**10)
assert loss_ten < loss_one

pressure = pressure_mtorr * 1e-3 * const.torr
density = pressure / (const.k * gas_temperature)
free_path_mm = 1e3 / (density * cross_section)
assert free_path_mm * 1e6 > 100 * path

# A second specular reflection, from the vertical opposite wall.
second = reflect(reflect(down, a), 0.0)
second_depth = depth + W * second[1] / second[0]
assert abs(second_depth - 2 * depth) < 1e-9

print(f"Facet angle from vertical: {np.degrees(a):.1f} deg")
print(f"Horizontal distance to wall: {W:.1f} nm")
print(f"Exit angle from vertical: {np.degrees(theta):.1f} deg")
print(f"tan(exit angle): {np.tan(theta):.5f}")
print(f"Strike depth: {depth:.1f} nm")
print(f"Exit angle from Newton motion: {np.degrees(newton_angle):.4f} deg")
print(f"Strike depth from Newton motion: {newton_depth:.1f} nm")
print(f"Depth if a is wrongly used for 2a: {W / np.tan(a):.1f} nm")
print(f"Flight path after reflection: {path:.1f} nm")
print(f"Facet height: {facet_height:.1f} nm")
print(f"Facet horizontal width: {facet_height * np.tan(a):.2f} nm")
print(f"Struck band height: {band:.2f} nm")
print(f"Band top below facet foot: {band_top:.1f} nm")
print(f"Band bottom below facet foot: {depth:.1f} nm")
print(f"Facet foot above oxide: {foot_above_oxide:.1f} nm")
print(f"Band top below oxide surface: {band_top - foot_above_oxide:.1f} nm")
print(f"Band bottom below oxide surface: {depth - foot_above_oxide:.1f} nm")
print(f"Specular wall flux / J: {flux_ratio:.4f}")
print(f"Ion energy: {ion_energy:.0f} eV")
print(f"Transverse ion kT: {ion_temperature:.2f} eV")
print(f"Thermal angular spread, rms: {np.degrees(spread):.3f} deg")
print(f"Direct flux / J, thermal spread, vertical wall: {direct_flux:.5f}")
print(f"Depth change per degree of exit angle: {np.radians(slope):.1f} nm")
print(f"Thermal blur of depth, rms: {thermal_shift:.1f} nm")
print(f"Depth for 4 deg facet: {facet_depths[0]:.1f} nm")
print(f"Depth for 6 deg facet: {facet_depths[1]:.1f} nm")
print(f"Assumed surface scatter, rms: {np.degrees(scatter):.1f} deg")
print(f"Exit angle at scattered flux peak: {np.degrees(peak_angle):.2f} deg")
print(f"Depth of scattered flux peak: {peak_depth:.1f} nm")
print(f"Scattered peak wall flux / J: {scattered_flux:.4f}")
print(f"Inward wall taper: {np.degrees(taper):.1f} deg")
print(f"Depth with tapered wall: {taper_depth:.1f} nm")
print(f"Potential difference across trench: {cross_voltage:.1f} V")
print(f"Depth, ion pulled to opposite wall: {charged_depths[0]:.1f} nm")
print(f"Depth, ion pushed from opposite wall: {charged_depths[1]:.1f} nm")
print(f"Energy of motion normal to facet: {normal_energy:.2f} eV")
print(f"Energy normal to opposite wall, no loss: {vx**2:.1f} eV")
print(f"Image distance: {image_distance:.1f} nm")
print(f"Image energy, metal limit: {image_energy:.2f} eV")
print(f"Exit angle with image pull: {np.degrees(a + exit_grazing):.2f} deg")
print(f"Depth with image pull: {image_depth:.1f} nm")
print(f"Elastic loss, one carbon collision: {loss_one:.0f} eV")
print(f"Elastic loss, ten equal deflections: {loss_ten:.1f} eV")
print(f"Gas pressure: {pressure_mtorr:.0f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Gas collision cross-section: {cross_section:.1e} m^2")
print(f"Mean free path: {free_path_mm:.2f} mm")
print(f"Depth of second strike, first wall: {second_depth:.1f} nm")
print("verified")
```

Printed output:

```
Facet angle from vertical: 5.0 deg
Horizontal distance to wall: 60.0 nm
Exit angle from vertical: 10.0 deg
tan(exit angle): 0.17633
Strike depth: 340.3 nm
Exit angle from Newton motion: 10.0000 deg
Strike depth from Newton motion: 340.4 nm
Depth if a is wrongly used for 2a: 685.8 nm
Flight path after reflection: 345.5 nm
Facet height: 40.0 nm
Facet horizontal width: 3.50 nm
Struck band height: 20.15 nm
Band top below facet foot: 320.1 nm
Band bottom below facet foot: 340.3 nm
Facet foot above oxide: 200.0 nm
Band top below oxide surface: 120.1 nm
Band bottom below oxide surface: 140.3 nm
Specular wall flux / J: 0.1736
Ion energy: 1000 eV
Transverse ion kT: 0.10 eV
Thermal angular spread, rms: 0.405 deg
Direct flux / J, thermal spread, vertical wall: 0.00282
Depth change per degree of exit angle: 34.7 nm
Thermal blur of depth, rms: 14.1 nm
Depth for 4 deg facet: 426.9 nm
Depth for 6 deg facet: 282.3 nm
Assumed surface scatter, rms: 3.0 deg
Exit angle at scattered flux peak: 11.54 deg
Depth of scattered flux peak: 293.9 nm
Scattered peak wall flux / J: 0.0164
Inward wall taper: 0.5 deg
Depth with tapered wall: 324.2 nm
Potential difference across trench: 3.0 V
Depth, ion pulled to opposite wall: 332.2 nm
Depth, ion pushed from opposite wall: 349.2 nm
Energy of motion normal to facet: 7.60 eV
Energy normal to opposite wall, no loss: 30.2 eV
Image distance: 0.3 nm
Image energy, metal limit: 1.20 eV
Exit angle with image pull: 10.38 deg
Depth with image pull: 327.6 nm
Elastic loss, one carbon collision: 105 eV
Elastic loss, ten equal deflections: 10.1 eV
Gas pressure: 20 mTorr
Gas temperature: 300 K
Gas collision cross-section: 1.0e-18 m^2
Mean free path: 1.55 mm
Depth of second strike, first wall: 680.6 nm
verified
```
